**Extended and collapsed polaron states: continuum pass, lattice saddle and neglected effects**

The program studies E = τG − (V/2)F for one carrier, where τ = ħ²/2m, V is the short-range coupling, and G and F are the integrals of |∇ψ|² and |ψ|⁴. On the cubic lattice t is the hopping and E_b the one-site relaxation energy. It asserts that direct quadrature of a stretched exponential state reproduces the derived size and height of the maximum, and that a minimization over Gaussian sums agrees with the nodeless solution of −∇²Q + Q = Q³. It also asserts that the lattice saddle has one negative curvature, that the small polaron has none, and that minimization at fixed central weight gives the same barrier as Newton iteration. The inequalities behind the bound for all paths are asserted on sample states, and the long-range condition 4T² > 3V_S V_L, which holds for a state stretched at fixed shape, on one case either side of it. For rough TiO₂-like parameters, with results that depend strongly on the assumed band mass and E_b, the output shows a lattice barrier of 0.113 eV, against 0.40 eV in the continuum, and a small polaron at −0.174 eV. In the static-lattice calculation, long-range polar coupling at full strength, with E_b held fixed, reduces the barrier to about 0.01 eV or less. The carrier's binding at the saddle, 0.024 eV, is smaller than the assumed phonon energy of 0.1 eV, so the adiabatic barrier is only a guide there.

## Check in Python

```python
# RESULT UNDER TEST
# A carrier with short-range lattice coupling in three dimensions has the energy
#   E = tau*G - (V/2)*F,  G = int |grad psi|^2,  F = int |psi|^4,  int |psi|^2 = 1.
# It is either extended or collapsed, and a barrier separates the two.
# tau = hbar^2/(2m); V = short-range coupling; N = norm of the nodeless solution
# of -Lap Q + Q = Q^3; continuum pass height = N^2 tau^3 / V^2.
# Cubic lattice: spacing a, hopping t = tau/a^2, one-site relaxation energy
# E_b = V/(2 a^3); nu = binding of the carrier level below the band, in units of t.
# Energies are measured from the band bottom of the undistorted lattice.
from itertools import permutations
import numpy as np
import scipy.sparse as sp
import scipy.sparse.linalg as sla
from scipy import constants as sc, integrate, optimize, special

rng = np.random.default_rng(3)

# ---------- rough parameters, rutile-TiO2-like oxide; results depend strongly on mass and E_b ----------
mass, a, E_b = 2.0, 3.2, 1.2            # electron masses, angstrom, eV
eps_inf, eps_0, phonon = 6.5, 100.0, 0.1  # -, -, eV
temperature, field_MV_cm = 300.0, 1.0
tau = sc.hbar**2 / (2 * sc.m_e * mass) / sc.e * 1e20      # eV A^2
t = tau / a**2
V = 2 * E_b * a**3
eb = E_b / t
kT = sc.k * temperature / sc.e
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10        # eV A
U_long = coulomb * (1 / eps_inf - 1 / eps_0) / a          # eV at one spacing

# ---------- relaxing the local lattice field ----------
rho = rng.random(6)
rho /= rho.sum()
stiff, force = 1.7, 2.3
relaxed = optimize.minimize(
    lambda q: np.sum(stiff * q**2 / 2 - force * q * rho), np.zeros(6))
assert abs(relaxed.fun + force**2 / (2 * stiff) * np.sum(rho**2)) < 1e-7

# ---------- dilation of an exponential state, by direct quadrature ----------
def energy_of_size(L):
    psi = lambda r: np.exp(-r / L) / np.sqrt(np.pi * L**3)
    h = 1e-4 * L
    slope = lambda r: (psi(r + h) - psi(r - h)) / (2 * h)
    dens = lambda r: 4 * np.pi * r**2 * (tau * slope(r)**2 - V / 2 * psi(r)**4)
    return integrate.quad(dens, 0, 30 * L, epsabs=1e-11, limit=200)[0]

top = optimize.minimize_scalar(lambda L: -energy_of_size(L), bounds=(0.3, 6.0),
                               method="bounded", options={"xatol": 1e-6})
size_exp = 3 * V / (4 * tau * 8 * np.pi)
barrier_exp = 1024 * np.pi**2 / 27 * tau**3 / V**2
assert abs(top.x / size_exp - 1) < 1e-3
assert abs(-top.fun / barrier_exp - 1) < 1e-5
assert energy_of_size(0.5 * size_exp) < 0 < energy_of_size(20 * size_exp)

# ---------- best continuum shape: nodeless solution by shooting ----------
def radial(r, y):
    q, dq = y[0], y[1]
    s = 4 * np.pi * r * r
    return [dq, q - q**3 - 2 * dq / r, s * q * q, s * dq * dq, s * q**4]

def crosses(r, y):
    return y[0]

def turns(r, y):
    return y[1]

crosses.terminal = turns.terminal = True
turns.direction = 1

def shoot(q0, r_end, events=None):
    r0 = 1e-4
    curv = (q0 - q0**3) / 3
    start = [q0 + curv * r0**2 / 2, curv * r0, 0, 0, 0]
    return integrate.solve_ivp(radial, (r0, r_end), start, method="DOP853",
                               rtol=1e-10, atol=1e-12, events=events)

low, high = 3.0, 6.0
for _ in range(48):
    mid = (low + high) / 2
    if len(shoot(mid, 25.0, [crosses, turns]).t_events[0]):
        high = mid
    else:
        low = mid
Q0 = (low + high) / 2
N, G_Q, F_Q = shoot(Q0, 8.0).y[2:, -1]
assert abs(G_Q / N - 3) < 1e-3 and abs(F_Q / N - 4) < 1e-3
barrier_cont = N**2 * tau**3 / V**2
decay_length = V / (tau * N)

# independent minimization of G^3/F^2 over sums of Gaussians
r = np.linspace(0, 14, 4001)
shell = 4 * np.pi * r**2
widths = 0.1 * 3.0**np.arange(6)
gauss = np.exp(-np.outer(widths, r**2))
dgauss = -2 * widths[:, None] * r * gauss

def log_shape(c):
    f, df = c @ gauss, c @ dgauss
    norm = integrate.trapezoid(shell * f**2, r)
    grad = integrate.trapezoid(shell * df**2, r) / norm
    quart = integrate.trapezoid(shell * f**4, r) / norm**2
    return 3 * np.log(grad) - 2 * np.log(quart)

shape_min = np.exp(optimize.minimize(log_shape, np.ones(6)).fun)
shape_ratio = shape_min / (27 * N**2 / 16)
assert 0.9995 < shape_ratio < 1.01

# ---------- cubic lattice, fully symmetric states about one site ----------
def symmetric_lattice(M):
    reps = [(x, y, z) for x in range(M + 1) for y in range(x + 1)
            for z in range(y + 1)]
    index = {p: i for i, p in enumerate(reps)}
    mult = np.array([len(set(permutations(p))) * 2**np.count_nonzero(p)
                     for p in reps], float)
    rows, cols, vals = [], [], []
    for i, p in enumerate(reps):
        rows.append(i); cols.append(i); vals.append(6.0)
        for axis in range(3):
            for step in (-1, 1):
                q = list(p)
                q[axis] += step
                j = index.get(tuple(sorted(map(abs, q), reverse=True)))
                if j is not None:
                    rows.append(i); cols.append(j)
                    vals.append(-np.sqrt(mult[i] / mult[j]))
    n = len(reps)
    kin = sp.csr_matrix((vals, (rows, cols)), shape=(n, n))
    return np.array(reps), index, mult, kin

M_big = 16
reps, index, mult, kin = symmetric_lattice(M_big)
assert abs(kin - kin.T).max() < 1e-12

def solve_state(nu, x):
    x = x.copy()
    for _ in range(40):
        res = kin @ x + nu * x - x**3 / mult
        jac = (kin + sp.diags(nu - 3 * x**2 / mult)).tocsc()
        dx = sla.spsolve(jac, -res)
        x += dx
        if np.abs(dx).max() < 1e-10:
            break
    else:
        raise AssertionError("bound state did not converge")
    assert x[0] > 0.5
    return x

def state_energy(x):                    # in units of t, with E_b = norm*t/2
    P = x @ x
    c = x / np.sqrt(P)
    return c @ (kin @ c) - P / 2 * np.sum(c**4 / mult)

nus = np.geomspace(12.0, 0.08, 45)
x = np.zeros(len(mult))
x[0] = np.sqrt(nus[0] + 6)
family = []
for nu in nus:
    x = solve_state(nu, x)
    family.append(x)

def state_at(nu):
    return solve_state(nu, family[int(np.argmin(np.abs(np.log(nus / nu))))])

def norm_at(nu):
    s = state_at(nu)
    return s @ s

norms = np.array([s @ s for s in family])
k = int(np.argmin(norms))
assert 0 < k < len(nus) - 1
fold = optimize.minimize_scalar(norm_at, bounds=(nus[k + 1], nus[k - 1]),
                                method="bounded")
nu_fold, eb_exist = fold.x, fold.fun / 2
nu_zero = optimize.brentq(lambda v: state_energy(state_at(v)), nu_fold, 12.0)
eb_stable = norm_at(nu_zero) / 2
assert eb_exist < eb_stable < eb
nu_sad = optimize.brentq(lambda v: norm_at(v) - 2 * eb, nus[-1], nu_fold)
nu_col = optimize.brentq(lambda v: norm_at(v) - 2 * eb, nu_fold, 12.0)
saddle, collapsed = state_at(nu_sad), state_at(nu_col)
B_lat, E_col = state_energy(saddle), state_energy(collapsed)
w_sad = saddle[0]**2 / (saddle @ saddle)
w_col = collapsed[0]**2 / (collapsed @ collapsed)
r_rms = a * np.sqrt(np.sum(saddle**2 * np.sum(reps**2, axis=1))
                    / (saddle @ saddle))
assert E_col < 0 < B_lat

# continuum formula compared with the lattice saddle, here and for a wider saddle
ratio_here = B_lat / (N**2 / (2 * eb)**2)
ratio_wide = state_energy(family[-1]) / (N**2 / norms[-1]**2)
assert ratio_here < ratio_wide

# ---------- character of both states on the full lattice, no symmetry ----------
half = 9
side = 2 * half + 1
line = sp.diags([-np.ones(side - 1), 2 * np.ones(side), -np.ones(side - 1)],
                [-1, 0, 1])
one = sp.identity(side)
full_kin = (sp.kron(sp.kron(line, one), one) + sp.kron(sp.kron(one, line), one)
            + sp.kron(sp.kron(one, one), line)).tocsr()

def classes(h, idx):
    g = np.arange(-h, h + 1)
    pts = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    keys = -np.sort(-np.abs(pts), axis=1)
    return pts, np.array([idx[tuple(p)] for p in keys.tolist()])

cls_full = classes(half, index)[1]

def lowest_curvatures(state, nu):
    phi = (state / np.sqrt(mult))[cls_full]
    u = phi / np.linalg.norm(phi)
    hess = full_kin + sp.diags(nu - 3 * phi**2)

    def apply(v):
        v = np.ravel(v)
        along = u @ v
        h = hess @ (v - along * u)
        return h - (u @ h) * u + 20 * along * u
    op = sla.LinearOperator((side**3, side**3), matvec=apply, dtype=float)
    start = np.random.default_rng(5).normal(size=side**3)
    return np.sort(sla.eigsh(op, k=2, which="SA", ncv=40, tol=1e-5, v0=start,
                             return_eigenvectors=False))

curv_sad = lowest_curvatures(saddle, nu_sad)
curv_col = lowest_curvatures(collapsed, nu_col)
assert curv_sad[0] < 0 < curv_sad[1]
assert curv_col[0] > 0

# ---------- inequalities behind the barrier for all paths ----------
def site_green(tx, ty, tz):             # site element of inverse kinetic operator
    f = lambda s: (special.i0e(2 * tx * s) * special.i0e(2 * ty * s)
                   * special.i0e(2 * tz * s))
    return (integrate.quad(f, 0, 10, limit=200)[0]
            + integrate.quad(f, 10, np.inf, limit=200)[0])

g = site_green(1, 1, 1)
samples = [rng.normal(size=side**3)**p for p in (1, 3, 9, 21)]
samples += [(s / np.sqrt(mult))[cls_full] for s in (saddle, collapsed, family[-1])]
for c in samples:
    c = c / np.linalg.norm(c)
    K = c @ (full_kin @ c)
    assert np.sum(c**4) <= (4 * K / 3)**1.5
    assert K >= np.max(c**2) / g
bound_all_paths = t**3 / (16 * E_b**2)
assert bound_all_paths < B_lat * t

# ---------- second road to the lattice barrier; long-range coupling ----------
M_small = 10
reps_s, index_s, mult_s, kin_s = symmetric_lattice(M_small)

def box_green(kmat):
    e0 = np.zeros(kmat.shape[0])
    e0[0] = 1
    return sla.spsolve(kmat.tocsc(), e0)[0]

g_extrap = ((M_big + 1) * box_green(kin) - (M_small + 1) * box_green(kin_s)) \
    / (M_big - M_small)
assert abs(g_extrap - g) < 3e-4
barrier_core = 1 / (4 * eb * g**2)
assert abs(barrier_core / B_lat - 1) < 0.25

pts, cls = classes(M_small, index_s)
inv_dist = np.zeros((len(mult_s), len(mult_s)))
for i, p in enumerate(reps_s):
    d = np.sqrt(np.sum((pts - p)**2, axis=1))
    inv = np.where(d > 0, 1 / np.maximum(d, 1e-9), 0)
    inv_dist[i] = np.bincount(cls, inv, minlength=len(mult_s)) / mult_s
assert np.abs(inv_dist - inv_dist.T).max() < 1e-10
dist_s = np.sqrt(np.sum(reps_s**2, axis=1))[1:]
tail_guess = np.sqrt(mult_s[1:]) * np.exp(-0.5 * dist_s) / dist_s
tail_guess /= np.linalg.norm(tail_guess)

def energy_at_weight(w, fraction):      # lowest energy with central weight w
    u = fraction * U_long / t
    s = np.sqrt(1 - w)

    def fun(y):
        ny = np.linalg.norm(y)
        unit = y / ny
        z = np.concatenate(([np.sqrt(w)], s * unit))
        h = kin_s @ z
        e = z @ h - eb * np.sum(z**4 / mult_s)
        grad = 2 * h - 4 * eb * z**3 / mult_s
        if u > 0:
            pot = inv_dist @ z**2
            e -= u / 2 * (z**2 @ pot)
            grad -= 2 * u * z * pot
        gr = grad[1:]
        return e, s / ny * (gr - unit * (unit @ gr))
    return optimize.minimize(fun, tail_guess, jac=True, method="L-BFGS-B",
                             options={"maxiter": 400, "ftol": 1e-12,
                                      "gtol": 1e-7}).fun

def landscape(fraction):                # energies / t: extended (coarse scan in a finite box), top, collapsed
    ws = np.linspace(0.02, 0.98, 17)
    es = np.array([energy_at_weight(w, fraction) for w in ws])
    low_e = optimize.minimize_scalar(lambda w: energy_at_weight(w, fraction),
                                     bounds=(0.5, 0.995), method="bounded",
                                     options={"xatol": 2e-3}).fun
    tops = [i for i in range(1, 16) if es[i] > es[i - 1] and es[i] > es[i + 1]]
    if not tops:
        return None, None, low_e
    i = tops[0]
    high_e = -optimize.minimize_scalar(lambda w: -energy_at_weight(w, fraction),
                                       bounds=(ws[i - 1], ws[i + 1]),
                                       method="bounded",
                                       options={"xatol": 2e-3}).fun
    return min(0.0, es[:i].min()), high_e, low_e

fractions = (0.0, 0.25, 0.5, 1.0)
lands = [landscape(f) for f in fractions]
assert lands[0][1] is not None
assert abs(lands[0][1] - B_lat) < 0.01 and abs(lands[0][2] - E_col) < 0.01
heights = [0.0 if l[1] is None else l[1] - l[0] for l in lands]
assert all(heights[i + 1] <= heights[i] + 0.02 for i in range(3))

# at fixed shape, two stationary sizes exist only if 4 T^2 > 3 V_S V_L (here T = V_S = 1)
sizes = np.linspace(0.5, 5, 4001)
def stationary_count(VL):
    e = 1 / sizes**2 - 1 / (2 * sizes**3) - VL / (2 * sizes)
    return int(np.sum(np.diff(np.sign(np.diff(e))) != 0))
assert stationary_count(1.30) == 2 and stationary_count(1.37) == 0

# ---------- other neglected effects ----------
stretch = np.array([2.0, 1 / np.sqrt(2), 1 / np.sqrt(2)])   # same geometric-mean mass
core_iso = barrier_core * t
core_aniso = 1 / (4 * E_b * site_green(*(t / stretch))**2)
field_drop = field_MV_cm * 1e8 * 1e-10 * r_rms              # eV
T_tunnel = phonon * sc.e / (2 * np.pi * sc.k)
attempt = phonon * sc.e / sc.h
escape = (B_lat - E_col) * t
escape_time = np.exp(escape / kT) / attempt
capture_time = np.exp(B_lat * t / kT) / attempt

# ---------- output ----------
def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("band mass", mass, "electron masses")
show("site spacing a", a, "A")
show("one-site relaxation energy E_b", E_b, "eV")
show("tau = hbar^2/2m", tau, "eV A^2")
show("hopping t", t, "eV")
show("half band width 6t", 6 * t, "eV")
show("coupling V", V, "eV A^3")
show("E_b/t", eb)
show("exponential trial: size at maximum", size_exp, "A")
show("exponential trial: barrier", barrier_exp, "eV")
show("exponential trial: coefficient of tau^3/V^2", 1024 * np.pi**2 / 27)
show("nodeless solution: Q(0)", Q0, "", ".5g")
show("nodeless solution: norm N", N, "", ".5g")
show("nodeless solution: G/N", G_Q / N, "", ".5f")
show("nodeless solution: F/N", F_Q / N, "", ".5f")
show("N^2, coefficient of tau^3/V^2", N**2)
show("Gaussian-sum minimum of G^3/F^2 over 27N^2/16", shape_ratio, "", ".5f")
show("continuum barrier", barrier_cont, "eV")
show("continuum saddle decay length", decay_length, "A")
show("proved lower bound for any path, lattice", bound_all_paths, "eV", ".2e")
show("E_b/t where small polaron first exists", eb_exist)
show("E_b/t where small polaron meets band bottom", eb_stable)
show("lattice barrier", B_lat * t, "eV")
show("lattice barrier / t", B_lat)
show("same barrier from fixed-weight minimization", lands[0][1] * t, "eV")
show("small-polaron energy", E_col * t, "eV")
show("central-site weight at saddle", w_sad, "", ".3f")
show("central-site weight of small polaron", w_col, "", ".3f")
show("rms radius at saddle", r_rms, "A", ".3g")
print("two lowest curvatures / t, saddle:", np.round(curv_sad, 3))
print("two lowest curvatures / t, small polaron:", np.round(curv_col, 3))
show("lattice/continuum barrier ratio, example", ratio_here, "", ".3f")
show("E_b/t of a wider saddle", norms[-1] / 2)
show("lattice/continuum barrier ratio, wider saddle", ratio_wide, "", ".3f")
show("site element g (t = 1)", g, "", ".5f")
show("one-site-core estimate of barrier", core_iso, "eV")
show("dielectric constant, electronic", eps_inf)
show("dielectric constant, static", eps_0)
show("long-range attraction at one spacing", U_long, "eV")
for f, l, h in zip(fractions, lands, heights):
    if l[1] is None:
        print(f"long-range fraction {f}: no barrier resolved; "
              f"lowest {l[2] * t:.3f} eV")
    else:
        print(f"long-range fraction {f}: extended {l[0] * t:.3f}, top "
              f"{l[1] * t:.3f}, collapsed {l[2] * t:.3f}, barrier {h * t:.3f} eV")
show("phonon energy", phonon, "eV")
show("carrier binding at saddle", nu_sad * t, "eV", ".3g")
show("carrier binding in small polaron", nu_col * t, "eV", ".3g")
print("anisotropic masses:", np.round(mass * stretch, 2), "electron masses")
show("one-site-core barrier, anisotropic masses", core_aniso, "eV")
show("potential drop over rms radius at 1 MV/cm", field_drop, "eV", ".2g")
show("tunnelling crossover if the unstable mode had the bare phonon frequency", T_tunnel, "K", ".3g")
show("kT at 300 K", kT, "eV", ".3g")
show("barrier for escape from small polaron", escape, "eV", ".3g")
show("capture time at 300 K for one classical attempt per phonon period", capture_time, "s", ".1e")
show("escape time at 300 K for one classical attempt per phonon period", escape_time, "s", ".1e")
print("every check passed")
```

Printed output:

```
band mass: 2 electron masses
site spacing a: 3.2 A
one-site relaxation energy E_b: 1.2 eV
tau = hbar^2/2m: 1.905 eV A^2
hopping t: 0.186 eV
half band width 6t: 1.116 eV
coupling V: 78.64 eV A^3
E_b/t: 6.45
exponential trial: size at maximum: 1.232 A
exponential trial: barrier: 0.4184 eV
exponential trial: coefficient of tau^3/V^2: 374.3
nodeless solution: Q(0): 4.3374
nodeless solution: norm N: 18.897
nodeless solution: G/N: 3.00000
nodeless solution: F/N: 4.00000
N^2, coefficient of tau^3/V^2: 357.1
Gaussian-sum minimum of G^3/F^2 over 27N^2/16: 1.00009
continuum barrier: 0.3992 eV
continuum saddle decay length: 2.185 A
proved lower bound for any path, lattice: 2.79e-04 eV
E_b/t where small polaron first exists: 3.926
E_b/t where small polaron meets band bottom: 5.408
lattice barrier: 0.1131 eV
lattice barrier / t: 0.6077
same barrier from fixed-weight minimization: 0.1131 eV
small-polaron energy: -0.1742 eV
central-site weight at saddle: 0.324
central-site weight of small polaron: 0.958
rms radius at saddle: 6.74 A
two lowest curvatures / t, saddle: [-3.54   0.271]
two lowest curvatures / t, small polaron: [6.92 7.  ]
lattice/continuum barrier ratio, example: 0.283
E_b/t of a wider saddle: 8.448
lattice/continuum barrier ratio, wider saddle: 0.352
site element g (t = 1): 0.25273
one-site-core estimate of barrier: 0.1129 eV
dielectric constant, electronic: 6.5
dielectric constant, static: 100
long-range attraction at one spacing: 0.6473 eV
long-range fraction 0.0: extended 0.000, top 0.113, collapsed -0.174, barrier 0.113 eV
long-range fraction 0.25: extended 0.000, top 0.074, collapsed -0.181, barrier 0.074 eV
long-range fraction 0.5: extended -0.013, top 0.031, collapsed -0.189, barrier 0.044 eV
long-range fraction 1.0: extended -0.065, top -0.059, collapsed -0.211, barrier 0.006 eV
phonon energy: 0.1 eV
carrier binding at saddle: 0.0237 eV
carrier binding in small polaron: 1.27 eV
anisotropic masses: [4.   1.41 1.41] electron masses
one-site-core barrier, anisotropic masses: 0.1227 eV
potential drop over rms radius at 1 MV/cm: 0.067 eV
tunnelling crossover if the unstable mode had the bare phonon frequency: 185 K
kT at 300 K: 0.0259 eV
barrier for escape from small polaron: 0.287 eV
capture time at 300 K for one classical attempt per phonon period: 3.3e-12 s
escape time at 300 K for one classical attempt per phonon period: 2.8e-09 s
every check passed
```
